# Inverse-thickness law for antiparallel conductance in symmetry-filtered tunnel junctions

## 1. Situation and result

In an epitaxial magnetic tunnel junction a crystalline barrier favours one orbital symmetry, because the evanescent state of that symmetry decays most slowly. Suppose the majority electrons of both electrodes have this symmetry and the minority electrons do not. At zero transverse momentum $\mathbf k$, antiparallel magnetizations then block the slow channel completely. Away from $\mathbf k=0$ the symmetries mix and current leaks through. A thicker barrier confines tunnelling to smaller $k$, so the leakage shrinks relative to the parallel current.

Let the slowest evanescent state have its smallest decay rate at $\mathbf k=0$, with

$$2\kappa(\mathbf k)d=2\kappa_0d+Ak^2d+O(k^4d).$$

Let $S_0$ be the majority interface strength at $\mathbf k=0$ and $\beta k^2$ the minority strength at small $k$; both are defined in Section 3. For identical electrodes the result is

$$\boxed{\frac{G_{AP}}{G_P}=\frac{C}{d}+O(d^{-2}),\qquad C=\frac{2\beta}{S_0A}.}$$

The assumptions are:

- Transport is coherent and in linear response, and $\mathbf k$ and spin are conserved.
- The interface strengths are smooth near $\mathbf k=0$ and independent of $d$.
- No other point of the Brillouin zone has an equally small decay rate.
- The transmission *probability* vanishes as $k^2$, so the amplitude is linear in $k$. An amplitude quadratic in $k$ gives a different law (Section 5).

Both conductances are summed over spin, and $\mathrm{TMR}=(G_P-G_{AP})/G_{AP}$.

## 2. Why the minority amplitude is linear in k

Take an s-like barrier state and a minority doublet $(p_x,p_y)$, with the $z$ axis along the current. A rotation by $\pi$ about $z$ leaves s unchanged, reverses $p_x$ and $p_y$, and sends $\mathbf k$ to $-\mathbf k$. The coupling therefore obeys $V_j(-\mathbf k)=-V_j(\mathbf k)$. It vanishes at $\mathbf k=0$, and its first allowed term is linear.

A lattice model makes this explicit. Let a $p_x$ orbital in the last electrode layer couple to barrier s orbitals displaced by $\pm a$ along $x$. They face lobes of opposite sign, so the couplings are $\pm v$, and the Bloch sum is

$$V_x=ve^{ik_xa}-ve^{-ik_xa}=2iv\sin k_xa .$$

The same holds for $y$. The two minority bands are taken to have equal dispersion, so their squared couplings add:

$$|V|^2=4v^2(\sin^2k_xa+\sin^2k_ya)\simeq4v^2a^2k^2. \tag{1}$$

The majority s band couples with a constant $V_s$. The model has no minority s band and no majority p band at the Fermi level.

## 3. Transmission of the barrier

**Electrodes.** For each $\mathbf k$ an electrode is a chain with hopping $-t$ and band centre $e(\mathbf k)$. Put $x=E-e(\mathbf k)=-2t\cos\theta$ with $0<\theta<\pi$. The velocity is proportional to $dE/d\theta=2t\sin\theta>0$.

On the left, ending at site 0, the wave is $\phi_n=e^{in\theta}+re^{-in\theta}$. The equation of site 0 is $x\phi_0+t\phi_{-1}-V\psi_1=0$, where $\psi_1$ is the first barrier amplitude. The continued wave obeys $x\phi_0+t\phi_{-1}=-t\phi_1$, hence $-t(e^{i\theta}+re^{-i\theta})=V\psi_1$. Solving for $r$ gives

$$\phi_0=1+r=-2i\sin\theta\,e^{i\theta}-\frac Vte^{i\theta}\psi_1 .$$

Inserted in the equation of barrier site 1, the second term acts as a self-energy and the first as a source:

$$\Sigma=-\frac{|V|^2}{t}e^{i\theta}=|V|^2\,\frac{x-i\sqrt{4t^2-x^2}}{2t^2},\qquad |\text{source}|^2=4|V|^2\sin^2\theta .$$

On the right the outgoing wave $\tau e^{in\theta}$ obeys $x\tau+t\tau e^{i\theta}=V^*\psi_N$. The left side equals $-t\tau e^{-i\theta}$, so $|\tau|^2=|V|^2|\psi_N|^2/t^2$.

Define $\Gamma=-2\,\mathrm{Im}\,\Sigma=2|V|^2\sin\theta/t$. The outgoing flux is $2t\sin\theta\,|\tau|^2=\Gamma_R|\psi_N|^2$. The squared source divided by the incoming velocity is $4|V|^2\sin^2\theta/(2t\sin\theta)=\Gamma_L$. Therefore

$$T=\Gamma_L\Gamma_R|\mathcal G_{N1}|^2, \tag{2}$$

where $\mathcal G$ is the inverse of the barrier matrix including both self-energies. For a doublet the contributions of its two channels add, which is the sum already made in $|V|^2$.

**Barrier.** The $N$ barrier layers, with spacing $c$, have hopping $-t_z$ along the current and $-t_\parallel$ in the plane. With the Fermi energy a height $\phi$ below the barrier band edge,

$$\cosh q=1+\frac{\phi+2t_\parallel(2-\cos k_xa-\cos k_ya)}{2t_z},\qquad q=\kappa c. \tag{3}$$

Divide the barrier matrix by $-t_z$. Its diagonal becomes $2\cosh q$, its off-diagonal elements $-1$, and its two end elements gain $s_{L,R}=\Sigma_{L,R}/t_z$. Without the end terms the determinant obeys $U_N=2\cosh q\,U_{N-1}-U_{N-2}$ with $U_0=1$ and $U_1=2\cosh q$, so $U_N=\sinh[(N+1)q]/\sinh q$. The determinant is linear in each end element:

$$D=U_N+(s_L+s_R)U_{N-1}+s_Ls_RU_{N-2}.$$

The corner cofactor is a product of $N-1$ factors $-1$ times the sign $(-1)^{N+1}$, which is 1. Hence $|\mathcal G_{N1}|=1/(t_z|D|)$, and with $\gamma=\Gamma/t_z$

$$T=\frac{\gamma_L\gamma_R}{|D|^2}. \tag{4}$$

This was compared with a direct solution of the wave equations that kept the $p_x$ and $p_y$ electrodes separate. For four barrier layers, at $(k_x,k_y)=(1.3,0.7)$ and $(3.0,-2.0)$ nm$^{-1}$, the two agreed to better than one part in $10^9$.

**Thick barrier.** For $e^{-2Nq}\ll1$, $U_N\simeq e^{(N+1)q}/(2\sinh q)$. Each lower index costs a factor $e^{-q}$, so

$$D\simeq\frac{e^{(N+1)q}}{2\sinh q}(1+s_Le^{-q})(1+s_Re^{-q}).$$

Let $d=(N+1)c$, the distance between the last layers of the two electrodes. Then

$$T\simeq S_LS_Re^{-2\kappa d},\qquad S=\frac{2\gamma\sinh q}{|1+se^{-q}|^2}. \tag{5}$$

The interfaces enter only through the dimensionless strengths $S$. For the majority, $S\to S_0$ at $\mathbf k=0$. For the minority both $s$ and $\gamma$ vanish as $k^2$, so the denominator tends to 1. With $x_p$ and $t_p$ denoting the minority $x$ at $\mathbf k=0$ and the minority hopping, (1) gives

$$\beta=2\sinh q_0\,\frac{4v^2a^2\sqrt{4t_p^2-x_p^2}}{t_p^2t_z}. \tag{6}$$

**Decay coefficient.** At small $k$, $2-\cos k_xa-\cos k_ya\simeq a^2k^2/2$. Equation (3) gives $\sinh q_0\,\delta q=t_\parallel a^2k^2/(2t_z)$. Since $2\kappa d=2qd/c$,

$$A=\frac{t_\parallel a^2}{t_zc\,\sinh q_0}. \tag{7}$$

For an isotropic mass $t_\parallel a^2=t_zc^2$, and $A=c/\sinh(\kappa_0c)$. This tends to $1/\kappa_0$ as $c\to0$, as expected from $\kappa=\sqrt{\kappa_0^2+k^2}$.

## 4. The thickness law

The conductance per area is

$$\frac{G}{\text{area}}=\frac{e^2}{h}\int\frac{d^2k}{(2\pi)^2}\sum T(\mathbf k),$$

where the sum runs over the two spin channels. At large $d$ the factor $e^{-Adk^2}$ restricts the integral to small $k$. With $u=k^2$ and $d^2k\to\pi\,du$,

$$\int d^2k\,k^{2n}e^{-Adk^2}=\pi\int_0^\infty u^ne^{-Adu}du=\frac{\pi\,n!}{(Ad)^{n+1}},\qquad\langle k^{2n}\rangle=\frac{n!}{(Ad)^n}. \tag{8}$$

In the parallel state one spin is majority at both interfaces and contributes $S_0^2$; the other contributes $\beta^2k^4$. In the antiparallel state each spin is majority at one interface and minority at the other, giving $2S_0\beta k^2$ in total. Thus

$$\frac{G_P}{\text{area}}\simeq\frac{e^2}{h}\frac{S_0^2e^{-2\kappa_0d}}{4\pi Ad},\qquad \frac{G_{AP}}{\text{area}}\simeq\frac{e^2}{h}\frac{2S_0\beta e^{-2\kappa_0d}}{4\pi(Ad)^2}.$$

The exponentials cancel in the ratio, which leaves $C/d$. The minority-minority channel adds $2\beta^2/(Ad)^2$ to $S_0^2$, a relative amount $C^2/(2d^2)$, so it does not affect the leading law or its first correction.

**Different electrodes.** The parallel term is $S_{0L}S_{0R}$ and the antiparallel one $(S_{0L}\beta_R+\beta_LS_{0R})k^2$. Division gives $C=(\beta_L/S_{0L}+\beta_R/S_{0R})/A$.

**Lower in-plane symmetry.** Let the decay term be $d\,\mathbf k^TM\mathbf k$ and the minority strength $\mathbf k^TB\mathbf k$, for identical electrodes. Along the principal axes of $M$, each component has $\langle k_i^2\rangle=1/(2dM_i)$ and the cross terms average to zero. Hence $\langle k_ik_j\rangle=(M^{-1})_{ij}/(2d)$ and

$$\frac{G_{AP}}{G_P}\to\frac{\mathrm{Tr}(BM^{-1})}{S_0d}.$$

For $M=A\,\mathbb 1$ and $B=\beta\,\mathbb 1$ this returns $2\beta/(S_0Ad)$.

**First correction.** Practical barriers are thin enough for the next order to matter. After angular averaging, write the parallel prefactor as $S_0^2(1+pk^2)$, the antiparallel one as $2S_0\beta k^2(1+mk^2)$, and the quartic part of $2\kappa$ as $Qk^4$. Expand $e^{-dQk^4}\simeq1-dQk^4$ and set $L=Ad$. Apart from common factors, (8) gives

$$G_P\propto\frac1L\left[1+\frac pL-\frac{2dQ}{L^2}\right],\qquad G_{AP}\propto\frac{2\beta}{S_0L^2}\left[1+\frac{2m}{L}-\frac{6dQ}{L^2}\right].$$

Because $dQ/L^2=(Q/A)/L$, all corrections are of order $1/L$. Dividing,

$$\frac{G_{AP}}{G_P}=\frac Cd\left(1+\frac{d_1}{d}\right)+O(d^{-3}),\qquad d_1=\frac{2m-p-4Q/A}{A}. \tag{9}$$

In the continuum $2\kappa=2\kappa_0+k^2/\kappa_0-k^4/(4\kappa_0^3)+\dots$, so the $Q$ term alone contributes $-4Q/A^2=1/\kappa_0$ to $d_1$. The inverse of (9) gives

$$\mathrm{TMR}\simeq\frac{d-d_1}{C}-1 .$$

The TMR grows linearly with thickness, with slope $1/C$, as long as the assumptions hold.

## 5. When the law changes

**Quadratic amplitude.** A minority state of $d_{x^2-y^2}$ type changes sign under a quarter turn, while the barrier state does not. Its coupling can be modelled as $2v(\cos k_xa-\cos k_ya)$, whose square is approximately $v^2a^4(k_x^2-k_y^2)^2=v^2a^4k^4\cos^22\varphi$, with $\varphi$ the angle of $\mathbf k$. The angular mean of $\cos^22\varphi$ is $1/2$ and $\langle k^4\rangle=2/(Ad)^2$, so the average is $v^2a^4/(Ad)^2$. The conductance ratio then falls as $1/d^2$.

**Broken symmetry.** If a distortion leaves a minority strength $S_b$ at $\mathbf k=0$, the limit $d\to\infty$ is set by $\mathbf k=0$ alone:

$$\frac{G_{AP}}{G_P}\to\frac{2S_0S_b}{S_0^2+S_b^2}. \tag{10}$$

**Misalignment.** Let the magnetizations enclose an angle $\theta_m$. The barrier does not act on spin, so in the thick-barrier limit the spin sum is $\mathrm{Tr}(S\,U\,S\,U^\dagger)$, with $S=\mathrm{diag}(S_+,S_-)$ and $U$ the spin rotation by $\theta_m$. Its squared elements are $\cos^2(\theta_m/2)$ on the diagonal and $\sin^2(\theta_m/2)$ off it, which gives

$$G(\theta_m)=G_P\cos^2\frac{\theta_m}2+G_{AP}\sin^2\frac{\theta_m}2 .$$

A deviation $\delta$ from antiparallel, $\theta_m=\pi-\delta$, adds $\sin^2(\delta/2)(G_P-G_{AP})$ to $G_{AP}$. This also ends the $1/d$ decrease.

## 6. Worked example

The parameters are round values in the rough regime of Fe/MgO/Fe junctions: $a=0.30$ nm, $c=0.20$ nm, barrier height 1.0 eV and isotropic mass $0.40\,m_e$. These give $t_z=2.3812$ eV, $t_\parallel=1.0583$ eV and $\kappa_0=3.186$ nm$^{-1}$. Band centres are given at $\mathbf k=0$ relative to the Fermi level; $e(\mathbf k)$ is the centre plus the in-plane hopping times $2(2-\cos k_xa-\cos k_ya)$:

| Electrode band | centre (eV) | in-plane hopping (eV) | normal hopping (eV) |
|---|---|---|---|
| s | −1.50 | 0.40 | 2.00 |
| p | 0.30 | −0.20 | 1.00 |

The couplings are $V_s=1.50$ eV and $v=0.30$ eV. Equations (5) to (7) give $S_0=0.9549$, $\beta=0.03666$ nm$^2$ and $A=0.2936$ nm, so

$$C=\frac{2(0.03666)}{(0.9549)(0.2936)}\ \text{nm}=0.2615\ \text{nm}.$$

Evaluating the strengths and the decay rate at $k=0.1$ nm$^{-1}$ gives $p=0.1340$ nm$^2$, $m=0.1002$ nm$^2$ and $Q=-0.00930$ nm$^3$. Then

$$d_1=\frac{0.2004-0.1340+0.1267}{0.2936}\ \text{nm}=0.658\ \text{nm}.$$

As a test, (4) was integrated over the whole Brillouin zone at 40 and 80 nm and extrapolated in $1/d$. This gave $C=0.26148$ nm and $d_1=0.6580$ nm, against 0.26150 and 0.6576 nm from the formulas. The last digit of the latter comes from the finite $k$ used: for $k\to0$, $Q=-0.00931$ nm$^3$ and $d_1=0.6580$ nm. These thicknesses serve the mathematics and are not device values. Between them the logarithmic slope of the ratio was $-1.012$ for the doublet and $-2.032$ for the $d_{x^2-y^2}$ state, as the two power laws require.

| $d$ (nm) | $C/d$ | with $d_1$ | full integral | TMR (%) |
|---|---|---|---|---|
| 1.0 | 0.261 | 0.433 | 0.404 | 148 |
| 2.0 | 0.131 | 0.174 | 0.178 | 462 |
| 3.0 | 0.087 | 0.106 | 0.108 | 827 |
| 4.0 | 0.065 | 0.076 | 0.077 | 1201 |

At 2 nm the leading law is 26% below the full integral; with $d_1$ the deficit is about 2%. At 1 nm the leading law is 35% too low and the corrected one 7% too high, so the full integral should be used there. The TMR rises by 374 percentage points from 3 to 4 nm, close to the asymptotic slope $1/C$, which is 382 points per nm.

At 2 nm the leading root-mean-square $k$ of the parallel current is $1/\sqrt{Ad}=1.30$ nm$^{-1}$, against a zone edge of 10.5 nm$^{-1}$. The resistance-area products are $4.8\times10^4$ (parallel) and $2.7\times10^5$ $\Omega\,\mu$m$^2$ (antiparallel). Thickness is a costly way to raise the TMR: the factor $e^{2\kappa_0d}$ alone multiplies the resistance by nearly 600 per added nanometre.

## 7. Neglected effects and real junctions

The following sizes refer to the 2 nm example, with all other settings fixed.

**Temperature and bias.** Thermal broadening of the Fermi distribution at 300 K changes the ratio from 0.1779 to 0.1777 and raises $G_P$ by 2%. At 0.3 V, with a linearly tilted barrier and a field of 1.5 MV/cm, the ratio of currents is 0.1770. Neither estimate contains magnons, other inelastic processes or loss of magnetization.

**Faster-decaying channel.** The doublet can also tunnel through barrier states of its own symmetry if it exists in both spin bands. Assume a decay rate of 6.0 nm$^{-1}$, four spin-orbital routes of strength $S_0$ at each interface, and a contributing area in $\mathbf k$ space proportional to the decay rate. The addition to the ratio is then roughly

$$\frac{4(6.0)}{3.186}\,e^{-2(6.0-3.186)(2.0)}\approx1\times10^{-4}.$$

**Scattering in k.** Suppose a share $f$ of the electrons is scattered to random $\mathbf k$ at the minority interface. These electrons still tunnel near $\mathbf k=0$, so $\sinh q$ keeps its value $\sinh q_0$ and only the minority $\gamma$ is averaged over the zone. The strength becomes about $(1-f)S_{\min}(\mathbf k)+2f\sinh q_0\,\langle\gamma_{\min}\rangle$, which adds a floor of about $4f\sinh q_0\,\langle\gamma_{\min}\rangle/S_0$ to the ratio. Here $\sinh q_0=0.681$ and $\langle\gamma_{\min}\rangle=0.288$. An assumed $f=5\%$ then gives 0.041, which $C/d$ reaches at 6.4 nm. At 2 nm the ratio rises to about $0.95(0.178)+0.041=0.21$, and the TMR falls from 462% to roughly 380%. The output below lists a floor of 0.106, reached at 2.46 nm. That cruder value averages the whole of $S_{\min}$, including $\sinh q$ at large $\mathbf k$, and is too high. With the values assumed in this section, the scattering change of about 0.03 is the largest of the estimated changes to the ratio at 2 nm, against about 0.022 for the mirror-breaking coupling and 0.006 for the misalignment below; a different scattered share or mirror-breaking coupling could alter that order.

**Imperfect blocking.** A mirror-breaking coupling of 0.10 eV in the $p_x$ channel gives a plateau of 0.0237 from (10); extrapolated zone integrals also give 0.0237. A misalignment of $10^\circ$ gives a floor of 0.0076, which $C/d$ meets only near 34 nm.

**The real case.** Measured room-temperature TMR in MgO-based junctions is roughly one to several hundred percent, so the example at 2 nm lies in the upper part of that range. Memory cells use barriers near 1 nm with resistance-area products of order 10 $\Omega\,\mu$m$^2$; the 2 nm example is far more resistive. Real junctions do not show an unlimited linear rise of TMR with thickness. Interface disorder breaks the assumption of conserved $\mathbf k$, and the estimate above shows that a few percent of scattering already weakens the rise: with $f=5\%$ the same formula gives a TMR of roughly 780% at 4 nm instead of 1201%, and a limit of roughly 2300% for very thick barriers. That limit is still far above measured values, so this estimate does not by itself account for them. Real iron also has several minority bands and interface resonances, which the model omits, so $C$ for a given stack must come from its own band structure.

## 8. Notes for implementation

To avoid underflow, take the growing exponential out of the determinant. The exact form is

$$D=\frac{e^{(N+1)q}}{2\sinh q}\Big[1-e^{-2(N+1)q}+(s_L+s_R)e^{-q}(1-e^{-2Nq})+s_Ls_Re^{-2q}(1-e^{-2(N-1)q})\Big].$$

Multiply every transmission by the same factor $e^{2\kappa_0d}$; it cancels in the ratio and must be removed again for a resistance.

The $\mathbf k$ grid must resolve the width $1/\sqrt{Ad}$. For a Gaussian sampled with spacing $h$, Poisson summation gives a leading relative error of $2e^{-\pi^2/(Adh^2)}$ per dimension. The antiparallel integrand carries an extra $k^2$, which multiplies this error by $1-\pi^2/(Adh^2)$, so it needs a somewhat finer grid. With 200 points across the zone, $h=0.105$ nm$^{-1}$, and at 80 nm the exponent is about $-38$.

To diagnose a computed or measured thickness series, plot $d\,G_{AP}/G_P$ against $1/d$. Under the stated assumptions it approaches a straight line with intercept $C$ and slope $Cd_1$. The intercept does not depend on where the thickness is measured from, but $d_1$ does: using $d-\ell$ in place of $d=(N+1)c$ replaces $d_1$ by $d_1-\ell$, so for a measured series only $C$ can be compared without fixing that origin. A plateau in the ratio makes this product grow with $d$ instead, and a quadratic amplitude makes it tend to zero. The numerical output follows below.

## Computed values

```
in-plane period a = 0.30 nm, layer spacing c = 0.20 nm
barrier height = 1.00 eV, mass = 0.40 m_e
barrier hopping: normal 2.3812 eV, in-plane 1.0583 eV
s lead: centre -1.50, in-plane 0.40, normal 2.00 eV
p lead: centre 0.30, in-plane -0.20, normal 1.00 eV
interface couplings: Vs = 1.50 eV, v = 0.30 eV
q0 = 0.63720, kappa0 = 3.1860 1/nm
A = 0.29360 nm (continuum 1/kappa0 = 0.31387 nm)
S0 = 0.95488, beta = 0.036655 nm^2
C from formula = 0.261497 nm
C from zone integrals = 0.261479 nm
p = 0.13404 nm^2, m = 0.10019 nm^2, Q = -0.009303 nm^3
d1 from formula = 0.65759 nm, from integrals = 0.65799 nm
d (nm) | C/d | with d1 | full ratio | TMR (%)
  1.0 | 0.26150 | 0.43346 | 0.40402 | 147.5
  1.6 | 0.16344 | 0.23061 | 0.23576 | 324.2
  2.0 | 0.13075 | 0.17374 | 0.17785 | 462.3
  3.0 | 0.08717 | 0.10627 | 0.10791 | 826.7
  4.0 | 0.06537 | 0.07612 | 0.07688 | 1200.7
 10.0 | 0.02615 | 0.02787 | 0.02792 | 3481.1
 40.0 | 0.00654 | 0.00664 | 0.00665 | 14947.0
log slope 40 to 80 nm: p doublet -1.0119, d state -2.0317
example thickness = 2.00 nm, barrier layers = 9
rms k (leading) = 1.3050 1/nm
zone edge pi/a = 10.4720 1/nm
RA parallel = 4.7933e+04 ohm um^2
RA antiparallel = 2.6952e+05 ohm um^2
ratio at 0 K = 0.17785, at 300 K = 0.17766
G_P at 300 K / G_P at 0 K = 1.0204
bias 0.1 V: current ratio 0.17776, field 0.50 MV/cm
bias 0.3 V: current ratio 0.17701, field 1.50 MV/cm
assumed doublet decay = 6.0 1/nm
direct doublet addition to ratio (rough) = 9.74e-05
assumed k-scattered share = 5.0 %
k-scattering floor (rough) = 0.10622
thickness where C/d meets it = 2.46 nm
mirror-breaking coupling = 0.10 eV
its plateau: formula 0.023708, integrals 0.023655
misalignment = 10.0 deg, floor 0.007596
thickness where C/d meets it = 34.43 nm
```
